# Plane-wave cutoff for a Gaussian orbital from its Fourier amplitude: a numerical check

```python
# Result under test: the orbital psi = exp(-r^2/(2 s^2)) has relative Fourier
# amplitude F(k)/F(0) = exp(-k^2 s^2/2), which falls to eps at the plane-wave
# kinetic energy E_c = hbar^2 ln(1/eps)/(m s^2).
# s: Gaussian width (angstrom); k: wave number (1/angstrom); energies in eV.
# l: angular momentum; a: decay length of the cusped orbital exp(-r/a).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc, spherical_jn
from pyscf import gto, scf

hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e20  # eV angstrom^2
bohr = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
s = 0.30
eps = 1e-4
scale = hbar2_over_m / s**2

unit_nodes, unit_weights = np.polynomial.legendre.leggauss(800)


def radial_grid(lower, upper):
    half = 0.5 * (upper - lower)
    return lower + half * (unit_nodes + 1), half * unit_weights


def transform(l, values, k, r, w):
    """Radial Fourier integral from the definition, without the phase."""
    return 4 * np.pi * np.sum(w * r**2 * values * spherical_jn(l, k * r))


def cutoff(width, threshold):
    return hbar2_over_m * np.log(1 / threshold) / width**2


# Main result: root search on the numerical transform against the formula
r, w = radial_grid(0, 12 * s)
psi = np.exp(-r**2 / (2 * s**2))
F0 = transform(0, psi, 0.0, r, w)
assert abs(F0 / ((2 * np.pi)**1.5 * s**3) - 1) < 1e-10
k_numeric = brentq(lambda k: transform(0, psi, k, r, w) / F0 - eps, 5, 25)
E_numeric = hbar2_over_m * k_numeric**2 / 2
E_c = cutoff(s, eps)
k_c = np.sqrt(2 * E_c / hbar2_over_m)
assert abs(E_numeric / E_c - 1) < 1e-7
assert abs(E_c - 780) < 1
k_780 = np.sqrt(2 * 780 / hbar2_over_m)
amplitude_780 = transform(0, psi, k_780, r, w) / F0

# Other widths and thresholds, again from the numerical transform
for width, threshold in ((0.25, 1e-4), (0.35, 1e-4), (0.30, 1e-3)):
    rr, ww = radial_grid(0, 12 * width)
    values = np.exp(-rr**2 / (2 * width**2))
    k = np.sqrt(2 * cutoff(width, threshold) / hbar2_over_m)
    ratio = transform(0, values, k, rr, ww) / transform(0, values, 0, rr, ww)
    assert abs(ratio / threshold - 1) < 1e-7
s_500 = np.sqrt(hbar2_over_m * np.log(1 / eps) / 500)
rr, ww = radial_grid(0, 12 * s_500)
values = np.exp(-rr**2 / (2 * s_500**2))
k_500 = np.sqrt(2 * 500 / hbar2_over_m)
ratio = transform(0, values, k_500, rr, ww) / transform(0, values, 0, rr, ww)
assert abs(ratio / eps - 1) < 1e-7

# Plane-wave coefficients in a periodic cube, including off-axis directions
cell, points = 4.0, 48
x = (np.arange(points) - points // 2) * cell / points
X, Y, Z = np.meshgrid(x, x, x, indexing="ij")
orbital = np.exp(-(X**2 + Y**2 + Z**2) / (2 * s**2))
coefficients = np.fft.fftn(np.fft.ifftshift(orbital)).real
coefficients /= coefficients[0, 0, 0]
g = 2 * np.pi * np.fft.fftfreq(points, cell / points)
GX, GY, GZ = np.meshgrid(g, g, g, indexing="ij")
G2 = GX**2 + GY**2 + GZ**2
fft_error = np.max(np.abs(coefficients - np.exp(-G2 * s**2 / 2)))
assert fft_error < 1e-7

# Norm and kinetic energy beyond the cutoff
norm = 4 * np.pi * np.sum(w * r**2 * psi**2)
gradient = -r / s**2 * psi
kinetic = hbar2_over_m / 2 * 4 * np.pi * np.sum(w * r**2 * gradient**2) / norm
assert abs(kinetic / (0.75 * scale) - 1) < 1e-10
k_tail, w_tail = radial_grid(k_c, 3 * k_c)
F_tail = np.array([transform(0, psi, k, r, w) for k in k_tail])
density_k = F_tail**2 * 4 * np.pi * k_tail**2 / (2 * np.pi)**3
lost_norm = np.sum(w_tail * density_k) / norm
lost_kinetic = np.sum(w_tail * density_k * hbar2_over_m * k_tail**2 / 2) / norm
xc = k_c * s
norm_formula = erfc(xc) + 2 * xc * np.exp(-xc**2) / np.sqrt(np.pi)
kin_formula = norm_formula + 4 * xc**3 * np.exp(-xc**2) / (3 * np.sqrt(np.pi))
assert abs(lost_norm / norm_formula - 1) < 1e-5
assert abs(lost_kinetic / (0.75 * scale * kin_formula) - 1) < 1e-5

# Density: its amplitude reaches eps at twice the orbital cutoff energy
k_density = np.sqrt(2 * 2 * E_c / hbar2_over_m)
density_ratio = transform(0, psi**2, k_density, r, w) / norm
assert abs(density_ratio / eps - 1) < 1e-7


# Angular momentum: amplitude relative to the peak of the same transform
def relative_gaussian(l, x):
    return (x**2 / l)**(l / 2) * np.exp(-(x**2 - l) / 2)


angular_amplitude, angular_cutoff = {}, {}
for l in (1, 2):
    values = r**l * psi
    k_scan = np.linspace(0.2 / s, 3 / s, 2001)
    scan = np.array([transform(l, values, k, r, w) for k in k_scan])
    peak = scan.max()
    assert abs(k_scan[scan.argmax()] * s - np.sqrt(l)) < 0.003
    angular_amplitude[l] = transform(l, values, k_c, r, w) / peak
    assert abs(angular_amplitude[l] / relative_gaussian(l, xc) - 1) < 1e-5
    k_l = brentq(lambda k: transform(l, values, k, r, w) / peak - eps,
                 3 / s, 8 / s)
    angular_cutoff[l] = hbar2_over_m * k_l**2 / 2
    assert abs(relative_gaussian(l, k_l * s) / eps - 1) < 1e-5
    assert angular_cutoff[l] > E_c

# Cusped orbital of the same rms radius
a = s / np.sqrt(2)
rc, wc = radial_grid(0, 40 * a)
cusped = np.exp(-rc / a)
rms_gaussian = np.sqrt(np.sum(w * r**4 * psi**2) / np.sum(w * r**2 * psi**2))
rms_cusped = np.sqrt(np.sum(wc * rc**4 * cusped**2)
                     / np.sum(wc * rc**2 * cusped**2))
assert abs(rms_cusped / rms_gaussian - 1) < 1e-9
C0 = transform(0, cusped, 0, rc, wc)
cusp_amplitude = transform(0, cusped, k_c, rc, wc) / C0
assert abs(cusp_amplitude * (1 + (k_c * a)**2)**2 - 1) < 1e-7
E_cusp = (eps**-0.5 - 1) * scale
k_cusp = np.sqrt(2 * E_cusp / hbar2_over_m)
assert abs(transform(0, cusped, k_cusp, rc, wc) / C0 / eps - 1) < 1e-6


# Real case: doubly occupied all-electron 2p orbital of the free oxygen triplet
def oxygen_2p(basis_name):
    shells = [b for b in gto.basis.load(basis_name, "O") if b[0] <= 1]
    mol = gto.M(atom="O 0 0 0", basis={"O": shells}, spin=2,
                symmetry="D2h", verbose=0)
    mf = scf.ROHF(mol)
    mf.irrep_nelec = {"Ag": (2, 2), "B1u": (1, 1),
                      "B2u": (1, 0), "B3u": (1, 0)}
    mf.conv_tol = 1e-10
    energy = mf.kernel()
    assert mf.converged
    is_pz = np.array([label[3] == "z" for label in mol.ao_labels(fmt=None)])
    doubly = np.where(np.asarray(mf.mo_occ) > 1.5)[0]
    C = np.asarray(mf.mo_coeff)
    chosen = doubly[np.argmax(np.sum(np.abs(C[is_pz][:, doubly]), axis=0))]
    vector = C[:, chosen]
    assert np.max(np.abs(vector[~is_pz])) < 1e-6

    def along_z(radius):
        coords = np.zeros((len(radius), 3))
        coords[:, 2] = radius / bohr
        return mol.eval_gto("GTOval_sph", coords) @ vector

    fine = np.linspace(0.1, 1.0, 9001)
    r_peak = fine[np.argmax(fine**2 * along_z(fine)**2)]
    ro, wo = radial_grid(0, 8.0)
    values = along_z(ro)
    scan = [abs(transform(1, values, k, ro, wo))
            for k in np.linspace(0.2, 10, 1961)]
    amplitude = abs(transform(1, values, k_c, ro, wo)) / max(scan)
    return energy, r_peak, amplitude


energy_tz, peak_tz, amp_tz = oxygen_2p("cc-pvtz")
energy_qz, peak_qz, amp_qz = oxygen_2p("cc-pvqz")
fine = np.linspace(0.1, 1.0, 9001)
peak_model = fine[np.argmax(fine**4 * np.exp(-fine**2 / s**2))]
assert abs(peak_model - np.sqrt(2) * s) < 2e-4
assert abs(peak_qz / peak_model - 1) < 0.15
assert abs(amp_tz / amp_qz - 1) < 0.2
assert amp_qz > angular_amplitude[1]

print(f"Gaussian width s: {s:.2f} angstrom")
print(f"Amplitude threshold eps: {eps:.4f}")
print(f"hbar^2/m: {hbar2_over_m:.4f} eV angstrom^2")
print(f"hbar^2/(m s^2): {scale:.3f} eV")
print(f"ln(1/eps): {np.log(1 / eps):.4f}")
print(f"Cutoff wave number k_c: {k_c:.3f} 1/angstrom")
print(f"k_c s: {xc:.4f}")
print(f"Cutoff E_c, formula: {E_c:.2f} eV")
print(f"Cutoff E_c, numerical transform: {E_numeric:.2f} eV")
print(f"Cutoff E_c: {E_c * const.e * 1e18:.4f} aJ")
print(f"Relative amplitude at 780 eV: {amplitude_780:.4e}")
print(f"Largest FFT coefficient deviation: {fft_error:.1e}")
print(f"Cutoff for s = 0.25 angstrom: {cutoff(0.25, eps):.1f} eV")
print(f"Cutoff for s = 0.35 angstrom: {cutoff(0.35, eps):.1f} eV")
print(f"Cutoff for s = 0.30 angstrom, eps = 0.001: {cutoff(s, 1e-3):.1f} eV")
print(f"Narrowest s at 500 eV, eps = 0.0001: {s_500:.3f} angstrom")
print(f"Norm fraction beyond E_c: {lost_norm:.3e}")
print(f"Full kinetic energy: {kinetic:.2f} eV")
print(f"Kinetic fraction beyond E_c: {kin_formula:.3e}")
print(f"Kinetic energy beyond E_c: {lost_kinetic * 1e6:.2f} microeV")
print(f"Density amplitude reaches eps at: {2 * E_c:.1f} eV")
print(f"Full product range 4 E_c: {4 * E_c:.1f} eV")
for l, name in ((1, "p"), (2, "d")):
    print(f"{name} Gaussian amplitude/peak at E_c: {angular_amplitude[l]:.3e}")
    print(f"{name} Gaussian cutoff for eps: {angular_cutoff[l]:.1f} eV")
print(f"rms radius, Gaussian and cusped: {rms_gaussian:.4f} angstrom")
print(f"Cusped orbital decay length a: {a:.4f} angstrom")
print(f"Cusped orbital amplitude at E_c: {cusp_amplitude:.3e}")
print(f"Cusped orbital cutoff for eps: {E_cusp:.1f} eV")
print(f"p Gaussian radial maximum: {peak_model:.3f} angstrom")
print(f"O 2p radial maximum, ROHF QZ s,p: {peak_qz:.3f} angstrom")
print(f"O 2p amplitude/peak at E_c, TZ s,p: {amp_tz:.3e}")
print(f"O 2p amplitude/peak at E_c, QZ s,p: {amp_qz:.3e}")
print(f"O 2p to p Gaussian amplitude ratio: {amp_qz/angular_amplitude[1]:.2f}")
print(f"O atom ROHF energy, TZ s,p: {energy_tz:.5f} hartree")
print(f"O atom ROHF energy, QZ s,p: {energy_qz:.5f} hartree")
print("success")
```

Output:

```
Gaussian width s: 0.30 angstrom
Amplitude threshold eps: 0.0001
hbar^2/m: 7.6200 eV angstrom^2
hbar^2/(m s^2): 84.666 eV
ln(1/eps): 9.2103
Cutoff wave number k_c: 14.306 1/angstrom
k_c s: 4.2919
Cutoff E_c, formula: 779.81 eV
Cutoff E_c, numerical transform: 779.81 eV
Cutoff E_c: 124.9386 aJ
Relative amplitude at 780 eV: 9.9770e-05
Largest FFT coefficient deviation: 1.5e-10
Cutoff for s = 0.25 angstrom: 1122.9 eV
Cutoff for s = 0.35 angstrom: 572.9 eV
Cutoff for s = 0.30 angstrom, eps = 0.001: 584.9 eV
Narrowest s at 500 eV, eps = 0.0001: 0.375 angstrom
Norm fraction beyond E_c: 4.971e-08
Full kinetic energy: 63.50 eV
Kinetic fraction beyond E_c: 6.444e-07
Kinetic energy beyond E_c: 40.92 microeV
Density amplitude reaches eps at: 1559.6 eV
Full product range 4 E_c: 3119.2 eV
p Gaussian amplitude/peak at E_c: 7.076e-04
p Gaussian cutoff for eps: 954.0 eV
d Gaussian amplitude/peak at E_c: 2.504e-03
d Gaussian cutoff for eps: 1080.0 eV
rms radius, Gaussian and cusped: 0.3674 angstrom
Cusped orbital decay length a: 0.2121 angstrom
Cusped orbital amplitude at E_c: 9.592e-03
Cusped orbital cutoff for eps: 8382.0 eV
p Gaussian radial maximum: 0.424 angstrom
O 2p radial maximum, ROHF QZ s,p: 0.441 angstrom
O 2p amplitude/peak at E_c, TZ s,p: 7.667e-03
O 2p amplitude/peak at E_c, QZ s,p: 7.749e-03
O 2p to p Gaussian amplitude ratio: 10.95
O atom ROHF energy, TZ s,p: -74.80484 hartree
O atom ROHF energy, QZ s,p: -74.80988 hartree
success
```
